# Adiabatic and isothermal dielectric slopes at a continuous ferroelectric transition

Suppose the Landau coefficient \(a_0\) is to be extracted from the permittivity of a single-domain ferroelectric crystal measured at 1 kHz just below a continuous transition. The inverse susceptibility falls linearly towards \(T_c\), and one must decide what to divide its slope by. If the crystal stays at constant temperature during each cycle of the probe field, the divisor is 2. If each cycle is too fast for heat to leave, the divisor is larger. For the crystal parameters used below it is 2.65, and dividing by 2 would make \(a_0\) too large by 32%. This larger divisor depends on \(a_0\) itself, on the quartic coefficient and on the heat capacity, so in practice equation (5) below is solved for \(a_0\). The same choice arises in reverse when a pyroelectric or electrocaloric element is modelled from known coefficients.

## The model and its conventions

Consider a uniform, single-domain, uniaxial crystal at fixed stress. Its free energy per unit volume is

\[
F(T,P)=F_0(T)+\tfrac12 a_0(T-T_c)P^2+\tfrac14 bP^4,\qquad a_0,b>0. \tag{1}
\]

The background \(F_0(T)\) does not affect the isothermal response, but it carries the heat capacity of the lattice. Without it the crystal could store no heat at constant \(P\), and the adiabatic problem would have no sensible answer.

The field and the entropy per unit volume are

\[
E=\left(\frac{\partial F}{\partial P}\right)_T=a_0(T-T_c)P+bP^3, \tag{2}
\]

\[
S=-\left(\frac{\partial F}{\partial T}\right)_P=-F_0'(T)-\tfrac12 a_0P^2. \tag{3}
\]

The heat capacity per volume at constant polarization follows from (3):

\[
C_P=T\left(\frac{\partial S}{\partial T}\right)_P=-TF_0''(T). \tag{4}
\]

It is independent of \(P\), because the polarization terms in \(F\) are linear in \(T\). The subscript means constant polarization, not constant pressure. I take \(C_P\) to be positive and smooth at \(T_c\).

The inverse susceptibility is \(X=dE/dP\), in m/F, for a small change about equilibrium at zero bias. A subscript \(T\) or \(S\) says what is held fixed. Below the transition I write \(\tau=T_c-T>0\). There \(X\) falls as \(T\) rises, so "slope" means the magnitude of \(dX/dT\).

The claim is that, as \(T_c\) is approached from below, this slope is \(2a_0\) at constant temperature and

\[
2a_0+\frac{T_ca_0^3}{bC_P} \tag{5}
\]

at constant entropy, while above \(T_c\) it is \(a_0\) in both cases.

## First derivation: follow the temperature during the probe

At \(E=0\), equation (2) reads \(P\,[a_0(T-T_c)+bP^2]=0\). Differentiating (2) at fixed temperature gives

\[
X_T=a_0(T-T_c)+3bP^2. \tag{6}
\]

Equilibrium is stable only if \(X_T\) is not negative. Above \(T_c\) the only real root is \(P=0\), with \(X_T=a_0(T-T_c)\). Below \(T_c\) the root \(P=0\) has \(X_T=-a_0\tau<0\) and is rejected. The other roots satisfy

\[
P_s^2=\frac{a_0\tau}{b}, \tag{7}
\]

and for them

\[
X_T=-a_0\tau+3a_0\tau=2a_0\tau. \tag{8}
\]

The isothermal slopes on the two sides are therefore in the ratio of two.

Now let the polarization change by \(dP\) with no exchange of heat. From (3) and (4),

\[
dS=\frac{C_P}{T}\,dT-a_0P\,dP=0
\quad\Longrightarrow\quad
\left(\frac{\partial T}{\partial P}\right)_S=\frac{Ta_0P}{C_P}. \tag{9}
\]

This is the electrocaloric effect in differential form. Increasing the magnitude of \(P\) lowers the polarization-dependent part of the entropy. The background must take up the difference, so the crystal warms.

The field depends on both \(T\) and \(P\). Along the adiabat the chain rule gives

\[
X_S=\left(\frac{\partial E}{\partial P}\right)_T
+\left(\frac{\partial E}{\partial T}\right)_P
\left(\frac{\partial T}{\partial P}\right)_S .
\]

From (2), \((\partial E/\partial T)_P=a_0P\). With (9),

\[
X_S=X_T+\frac{Ta_0^2P^2}{C_P}. \tag{10}
\]

The added term is a product of two factors that both carry the sign of \(P\), so it is positive for either orientation of the domain. Physically, a probe field along \(P_s\) warms the crystal. A warmer crystal favours a smaller polarization, so more field is needed to reach the same \(dP\). A probe against \(P_s\) cools the crystal, which then resists the reduction of \(P\).

Inserting (7) and (8) into (10),

\[
X_S=2a_0\tau+\frac{Ta_0^2}{C_P}\,\frac{a_0\tau}{b}
=\tau\left[2a_0+\frac{Ta_0^3}{bC_P}\right]. \tag{11}
\]

Dividing by \(\tau\) and letting \(T\to T_c\) gives (5). The correction enters the slope, and not merely a higher order, because \(P_s^2\) is itself linear in \(\tau\).

Above \(T_c\) at zero bias, \(P=0\). Both factors in the added term vanish, and \(X_S=X_T=a_0(T-T_c)\). To first order the probe causes no temperature change there.

Equation (5) is a limit. For constant \(C_P\), write \(K=T_ca_0^3/(bC_P)\) and substitute \(T=T_c-\tau\) in (11):

\[
X_S=(2a_0+K)\tau-\frac{K}{T_c}\tau^2,\qquad
\left|\frac{dX_S}{dT}\right|=2a_0+K-\frac{2K\tau}{T_c}. \tag{12}
\]

The adiabatic line is therefore slightly curved even within this model. The curvature is small while \(\tau\ll T_c\).

## Second derivation: compare two heat capacities

The second route does not follow the temperature during the probe. It starts from a relation between derivatives that holds for any smooth \(F(T,P)\). In Jacobian notation,

\[
X_S=\frac{\partial(E,S)}{\partial(P,S)},\qquad
\frac1{X_T}=\frac{\partial(P,T)}{\partial(E,T)} .
\]

Multiply the two and exchange the denominators, which is allowed because Jacobians multiply and divide like fractions:

\[
\frac{X_S}{X_T}
=\frac{\partial(E,S)}{\partial(E,T)}\,
\frac{\partial(P,T)}{\partial(P,S)}
=\frac{(\partial S/\partial T)_E}{(\partial S/\partial T)_P}
=\frac{C_E}{C_P}, \tag{13}
\]

where \(C_E=T(\partial S/\partial T)_E\) is the heat capacity at constant field. The ratio of the two dielectric stiffnesses is thus a ratio of two calorimetric quantities.

To find \(C_E\) at zero field, let the polarization follow its equilibrium value as the crystal is heated. Below \(T_c\), putting (7) into (3) gives

\[
S=-F_0'(T)-\frac{a_0^2(T_c-T)}{2b}.
\]

Its temperature derivative, multiplied by \(T\), is

\[
C_E=C_P+\frac{Ta_0^2}{2b}\qquad(T<T_c). \tag{14}
\]

The extra heat is absorbed as the polarization decays. Above \(T_c\) the polarization stays zero, so \(C_E=C_P\). The zero-field heat capacity therefore drops by \(T_ca_0^2/(2b)\) on heating through \(T_c\).

The isothermal stiffness can also be found from the temperature dependence of \(P_s\), without differentiating \(F\) twice with respect to \(P\). Along the zero-field branch \(E\) does not change:

\[
0=dE=\left(\frac{\partial E}{\partial T}\right)_P dT+X_T\,dP_s
\quad\Longrightarrow\quad
X_T=-\frac{a_0P_s}{dP_s/dT}. \tag{15}
\]

Differentiating (7) gives \(2P_s\,dP_s/dT=-a_0/b\), so \(dP_s/dT=-a_0/(2bP_s)\). Substitution in (15) yields \(X_T=2bP_s^2=2a_0\tau\), in agreement with (8). With (13) and (14),

\[
X_S=2a_0\tau\left[1+\frac{Ta_0^2}{2bC_P}\right]
=\tau\left[2a_0+\frac{Ta_0^3}{bC_P}\right],
\]

which is (11). Above \(T_c\), \(C_E=C_P\) makes the ratio in (13) equal to one, and the paraelectric slope is unchanged.

This route also shows which heat capacity belongs in (5). Calorimetry at zero field measures \(C_E\). On the paraelectric side this equals \(C_P\), so the value just above \(T_c\) may be inserted directly. The value just below \(T_c\) is too large and would make the adiabatic correction too small.

## What each derivation assumes

Both derivations need a homogeneous crystal at fixed stress, in local equilibrium at every instant of the cycle. Both treat the probe as infinitesimal. They differ in where the Landau model enters.

The first uses the explicit field (2) and entropy (3) from the start. In return it gives the temperature change itself, and (10) applies at any bias for which the state is stable. A bias field above \(T_c\) makes \(P\) nonzero and brings the adiabatic stiffening back.

In the second, the identity (13) does not depend on the Landau polynomial. The model enters through \(C_E\), \(C_P\) and \(X_T\), which could be measured instead. What it requires is a smooth equilibrium branch along which \(C_E\) is defined. It gives a ratio of stiffnesses but not the temperature swing.

The paraelectric result is also more general than (1). If \(F\) is smooth and even in \(P\), then \((\partial E/\partial T)_P\) is odd in \(P\) and vanishes at \(P=0\), so \(X_S=X_T\) there. The ferroelectric value (5) has no such protection, since it relies on \(P_s^2\) being linear in \(\tau\).

The tricritical case \(b=0\) shows how it fails. Stability then requires a term \(\gamma P^6/6\) with \(\gamma>0\). Equilibrium gives \(\gamma P_s^4=a_0\tau\), and the isothermal stiffness is \(-a_0\tau+5\gamma P_s^4=4a_0\tau\). Equation (10) still holds, because the new term does not depend on temperature:

\[
X_S=4a_0\tau+\frac{Ta_0^2}{C_P}\sqrt{\frac{a_0\tau}{\gamma}} .
\]

The square root dominates near \(T_c\), and the adiabatic slope diverges. This is consistent with the growth of (5) as \(b\to0\). At a first-order transition \(P_s\) is finite where the phases meet, so the adiabatic term is a finite offset in \(X\) there.

## A crystal near 337 K

Take \(T_c=337\) K, \(a_0=1.6\times10^6\) m/(F K), \(b=7.4\times10^8\) J m⁵/C⁴ and \(C_P=1.8\) J/(cm³ K), or \(1.8\times10^6\) J/(m³ K). The isothermal slope is \(3.2\times10^6\) m/(F K). The added term is

\[
K=\frac{337\,(1.6\times10^6)^3}{(7.4\times10^8)(1.8\times10^6)}
=1.04\times10^6\ \mathrm{m/(F\,K)},
\]

so the adiabatic slope is \(4.24\times10^6\) m/(F K), larger by a factor 1.32. The ratio of ferroelectric to paraelectric slope rises from 2 to 2.65. Using \(C_E=2.38\) J/(cm³ K) in place of \(C_P\) would give \(3.98\times10^6\) m/(F K), which is 6% too low.

At 0.1 K below \(T_c\), equation (7) gives

\[
P_s=\sqrt{\frac{(1.6\times10^6)(0.1)}{7.4\times10^8}}
=0.0147\ \mathrm{C/m^2}=1.47\ \mathrm{\mu C/cm^2}.
\]

The stiffnesses are \(X_T=3.20\times10^5\) m/F and \(X_S=4.24\times10^5\) m/F. The corresponding values of \(\chi/\varepsilon_0\), with \(\chi=1/X\), are \(3.5\times10^5\) and \(2.7\times10^5\).

A probe field of 0.1 V/cm, or 10 V/m, changes the polarization by \(10/(4.24\times10^5)=2.36\times10^{-5}\) C/m². By (9) the temperature changes by

\[
\Delta T=\frac{(336.9)(1.6\times10^6)(0.0147)(2.36\times10^{-5})}{1.8\times10^6}
\approx1.0\times10^{-4}\ \mathrm K .
\]

This is a thousandth of the distance to \(T_c\), yet \(a_0P_s\Delta T\approx2.4\) V/m, a quarter of the applied field. A small temperature swing matters because the total field needed for a small \(dP\) is also small near \(T_c\).

At 0.1 K above \(T_c\), a bias of 10 V/cm induces 0.55 µC/cm², and (10) then gives an adiabatic stiffening of 6.4%. The paraelectric slope is unchanged only at zero bias.

## When a measurement is adiabatic

Let the crystal be a slab of thickness \(L=1\) mm, with polarization normal to its faces and electrodes that hold the faces at fixed temperature. Because \(\varepsilon_0X\ll1\), the continuity of electric displacement makes the small polarization change \(p\) nearly uniform through the slab. Let the local temperature change be \(\theta(x)\), with \(x\) measured from the midplane. Heat balance at angular frequency \(\omega\) gives

\[
i\omega C_P\theta-i\omega Ta_0P_s\,p=\kappa\theta'' ,\qquad
\theta(\pm L/2)=0,
\]

where \(\kappa\) is the thermal conductivity. Define \(\theta_{\rm ad}=Ta_0P_sp/C_P\) and \(q^2=i\omega C_P/\kappa\). The even solution that meets the boundary conditions is

\[
\theta=\theta_{\rm ad}\left[1-\frac{\cosh qx}{\cosh(qL/2)}\right].
\]

The measured voltage involves the average field, hence the average of \(\theta\):

\[
X(\omega)=X_T+f(\omega)(X_S-X_T),\qquad
f=1-\frac{\tanh z}{z},\quad z=\frac{qL}{2}. \tag{16}
\]

For \(\kappa=0.5\) W/(m K), \(f=0.0004+0.019i\) at 0.01 Hz, which is nearly isothermal, and \(f=0.991+0.009i\) at 1 kHz, which is nearly adiabatic. The remaining heat loss at 1 kHz lowers the in-phase stiffness by \(0.0094\,(X_S-X_T)\), or about 0.2% of \(X_S\). The frequency must also lie well below the elastic resonances, or the stress is no longer fixed.

## The parameters beside a real crystal

The parameters are rough values in the regime of Sn₂P₂S₆, a uniaxial ferroelectric with a continuous transition near 340 K. The susceptibilities above belong to an ideal crystal; they are not measured values. A real sample may also fail to be a single domain. Suppose it contains equal volumes of antiparallel domains with immobile walls parallel to \(P_s\). The probe then warms one set and cools the other. At high frequency \(f\approx1-1/z=1-(1-i)\delta/L\), with thermal length \(\delta=\sqrt{2\kappa/(\omega C_P)}\). The value of \(f\) at 1 kHz gives \(\delta\approx9\) µm. If the domains are much thinner than this, heat passes between them, the temperature changes cancel, and the adiabatic term disappears. On thermal grounds alone the stiffness would return to \(X_T\), 24% below \(X_S\). The condition of fixed stress fails as well, however: the probe strains antiparallel domains in opposite senses, and domains joined along their walls clamp each other. For one shared strain with elastic modulus \(c\) and electrostrictive coefficient \(Q\), this adds \(4cQ^2P_s^2\) to \(X\), a fraction \(2cQ^2/b\) of \(X_T\). With illustrative values \(c=25\) GPa and \(Q=0.1\) m⁴/C² the fraction is 68%, more than the thermal decrease. Moving walls would add a further response that is not estimated here.

The sixth-order term matters more as \(\tau\) grows. With \(\gamma=3.5\times10^{10}\) J m⁹/C⁶, it raises \(X_T\) by 1.0% and \(X_S\) by 0.5% at 0.1 K below \(T_c\), and by 8.6% and 4.4% at 1 K. The local slopes change by nearly twice as much, 16% and 8% at 1 K, so a fit for \(a_0\) should stay well inside that range or include this term. To see why \(X_S\) changes less, let \(g=\gamma P_s^2/b\ll1\). Equilibrium becomes \(bP_s^2(1+g)=a_0\tau\), so to first order \(P_s^2\) falls by the fraction \(g\). The isothermal stiffness is \(2bP_s^2(1+2g)\approx2a_0\tau(1+g)\), which rises, while the adiabatic term follows \(P_s^2\) and falls. Since \(g\) vanishes with \(\tau\), the limit (5) is unaffected for fixed \(b>0\).

An electrode dead layer of thickness \(d\) and relative permittivity \(\varepsilon_d\) adds a voltage \(pd/(\varepsilon_0\varepsilon_d)\) in series, and so adds \(d/(L\varepsilon_0\varepsilon_d)\) to \(X\). For \(d=1\) nm and \(\varepsilon_d=10\) this is \(1.1\times10^4\) m/F, or 2.7% of \(X_S\) at 0.1 K. This assumes that free charge has screened the static polarization. If the layer does not change with temperature, it shifts the line without altering its slope. The finite probe contributes less: the field needed for the stated polarization change is 0.24% above the linear value.

Mean-field theory also omits polarization fluctuations. Averaging \(b(P+\delta P)^3\) over them adds \(3b\langle\delta P^2\rangle\) to the paraelectric stiffness. By equipartition, a mode of wavevector \(\mathbf k\) at angle \(\vartheta\) to the polar axis contributes \(k_BT/A_{\mathbf k}\), where \(A_{\mathbf k}=a+Gk^2+\cos^2\vartheta/(\varepsilon_0\varepsilon_b)\) and \(a=a_0(T-T_c)\). Here \(T_c\) must be read as the observed transition temperature, because the same term lowers the transition, by about 4 K for the choices given below. Differentiating with respect to \(a\), with \(k_BT\) held at its value at \(T_c\), gives a fractional loss of slope

\[
3bk_BT_c\int\frac{d^3k}{(2\pi)^3}\frac1{A_{\mathbf k}^2}.
\]

The factor \(k_BT\) itself also grows with temperature. This raises the slope by a comparable amount, but one that is nearly constant close to \(T_c\), because it comes mainly from large \(k\). With the rough choices \(G=10^{-10}\) J m³/C², \(\varepsilon_b=10\) and a cutoff at \(\pi/(0.7\ \mathrm{nm})\), the loss given by the integral is 1.7% at 0.1 K above \(T_c\) and 1.3% at 1 K. A fitted \(a_0\) absorbs the nearly constant rise and the common part of this loss, leaving a variation of about 0.4% over this range. This estimate covers the paraelectric side only, and it depends strongly on \(G\). Halving \(G\) raises the losses at 0.1 K and 1 K to 4.4% and 3.2%; reducing the coefficient along one transverse direction tenfold raises them to 9.6% and 6.5%. The caution applies to Sn₂P₂S₆, because replacing part of its sulfur by selenium leads to a Lifshitz point, where one gradient coefficient vanishes. With the parameters chosen here, the 32% adiabatic increase is large beside these corrections for a single-domain crystal close to \(T_c\). The values for the main parameter set are in the numerical output.

## Numbers as computed

```
INPUTS (rough values, Sn2P2S6 regime)
Tc: 337 K
a0: 1.6e+06 m/(F K)
b: 7.4e+08 J m^5/C^4
C_P at constant polarization: 1.8 J/(cm^3 K)
distance from Tc: 0.1 K
probe field: 0.1 V/cm
crystal thickness: 1 mm
SLOPES OF INVERSE SUSCEPTIBILITY AT Tc (magnitudes)
ferroelectric, isothermal: 3.2e+06 m/(F K)
ferroelectric, adiabatic: 4.236e+06 m/(F K)
added term Tc a0^3/(b C_P): 1.036e+06 m/(F K)
adiabatic/isothermal slope ratio: 1.324
paraelectric, isothermal: 1.6e+06 m/(F K)
paraelectric, adiabatic: 1.6e+06 m/(F K)
adiabatic ferro/para slope ratio: 2.648
slope if C_E is wrongly used: 3.983e+06 m/(F K)
STATE BELOW Tc AT THE CHOSEN DISTANCE
spontaneous polarization: 1.47 uC/cm2
isothermal inverse susceptibility: 3.2e+05 m/F
adiabatic inverse susceptibility: 4.236e+05 m/F
isothermal chi/epsilon_0: 3.529e+05
adiabatic chi/epsilon_0: 2.666e+05
zero-field heat capacity C_E: 2.383 J/(cm^3 K)
polarization change by probe: 0.002361 uC/cm2
temperature change by probe: 0.104 mK
field share due to temperature: 24.48 %
BIASED STATE ABOVE Tc AT THE SAME DISTANCE
bias field: 10 V/cm
polarization: 0.5486 uC/cm2
adiabatic stiffening: 6.362 %
NEGLECTED EFFECTS
sixth-order coefficient: 3.5e+10 J m^9/C^6
sextic change of X_T, 0.1 K below Tc: 1 %
sextic change of X_S, 0.1 K below Tc: 0.512 %
sextic change of X_T, 1.0 K below Tc: 8.55 %
sextic change of X_S, 1.0 K below Tc: 4.38 %
probe nonlinearity: 0.241 %
thermal conductivity: 0.5 W/(m K)
in-phase adiabatic fraction, 0.01 Hz: 0.0004261
out-of-phase fraction, 0.01 Hz: 0.01884
in-phase adiabatic fraction, 1000.0 Hz: 0.9906
out-of-phase fraction, 1000.0 Hz: 0.009403
dead layer thickness: 1 nm
dead layer relative permittivity: 10
dead layer offset: 1.129e+04 m/F
dead layer offset / X_S: 2.67 %
gradient coefficient: 1e-10 J m^3/C^2
background relative permittivity: 10
cutoff length: 0.7 nm
fluctuation slope loss, 0.1 K above: 1.7 %
fluctuation slope loss, 1 K above: 1.26 %
```
